# Acceptance ratio and rejection rate for drifted Gaussian Metropolis moves: a program that tests the result

```python
# Metropolis sampling of psi^2 with drifted Gaussian proposals
#   new = x + tau*v(x) + sqrt(tau)*xi,  v = grad u,  u = ln|psi|,  xi normal.
# Result under test: for smooth nodeless psi the mean rejection probability is
#   R = C*tau^(3/2) + higher order,  C = <|G|>/2,
#   G = xi.H.v + D3u[xi,xi,xi]/6,  H = second derivatives of u,
# and for psi = exp(-a x^2/2) exactly R = (2/pi)*arctan((a*tau/2)^(3/2)).
# Units: hbar = m = 1, lengths in bohr, tau in bohr^2.
# Arrays of positions carry the coordinate index on the first axis.
import numpy as np
import sympy as sp


def log_ratio(log_psi, drift, x, new, tau, strength=1):
    """Log of the Metropolis ratio, from the target and proposal densities."""
    def log_move(start, end):
        miss = end - start - drift(start) * tau * strength
        return -np.sum(miss**2, axis=0) / (2 * tau)
    return (2 * (log_psi(new) - log_psi(x))
            + log_move(new, x) - log_move(x, new))


def midpoints(limit, count):
    step = 2 * limit / count
    return -limit + step * (np.arange(count) + 0.5)


def normalized(weights):
    return weights / weights.sum()


def rejection(log_psi, drift, x, px, xi, pxi, tau, strength=1):
    """Mean rejection probability by quadrature over x and xi."""
    start = x[:, :, None]
    new = (start + drift(start) * tau * strength
           + np.sqrt(tau) * xi[:, None, :])
    log_q = log_ratio(log_psi, drift, start, new, tau, strength)
    return px @ (-np.expm1(np.minimum(log_q, 0.0))) @ pxi


xi1 = midpoints(8.0, 1600)[None, :]
pxi1 = normalized(np.exp(-xi1[0]**2 / 2))
x1 = midpoints(7.0, 1400)[None, :]

# ---------- Gaussian psi ----------
a = 2.0


def gauss_u(x):
    return -a * x[0]**2 / 2


def gauss_v(x):
    return -a * x


p_gauss = normalized(np.exp(2 * gauss_u(x1)))
print(f"Gaussian model: a = {a:.1f} bohr^-2")

tau_move, x_old, kick = 0.1, 0.5, 1.0
x_new = x_old + tau_move * (-a * x_old) + np.sqrt(tau_move) * kick
log_q_move = log_ratio(gauss_u, gauss_v, np.array([x_old]),
                       np.array([x_new]), tau_move)
log_q_short = -tau_move * a**2 / 2 * (x_new**2 - x_old**2)
assert abs(log_q_move - log_q_short) < 1e-12
print(f"One move: tau = {tau_move} bohr^2, x = {x_old} bohr, xi = {kick}")
print(f"  drift displacement = {-tau_move * a * x_old:.4f} bohr")
print(f"  proposed x' = {x_new:.5f} bohr")
print(f"  ln ratio A = {log_q_move:.5f}")
print(f"  acceptance probability = {min(1, np.exp(log_q_move)):.5f}")

print("Gaussian rejection: tau/bohr^2, quadrature, arctan, leading law")
for tau in (0.01, 0.1, 0.5, 1.0):
    found = rejection(gauss_u, gauss_v, x1, p_gauss, xi1, pxi1, tau)
    exact = 2 / np.pi * np.arctan((a * tau / 2)**1.5)
    leading = (a * tau)**1.5 / (np.pi * np.sqrt(2))
    assert abs(found / exact - 1) < 2e-3
    print(f"  {tau:5.2f}  {found:.6f}  {exact:.6f}  {leading:.6f}")

tau = 0.01
found = rejection(gauss_u, gauss_v, x1, p_gauss, xi1, pxi1, tau, 0)
exact = 2 / np.pi * np.arctan(np.sqrt(a * tau / 2))
assert abs(found / exact - 1) < 2e-3
print(f"No drift, tau = {tau} bohr^2: quadrature {found:.5f}, "
      f"arctan {exact:.5f}")
tau = 1e-4
mean_abs = np.sqrt(a / 2) * 2 / np.pi
for strength in (0.5, 1.5):
    found = rejection(gauss_u, gauss_v, x1, p_gauss, xi1, pxi1,
                      tau, strength)
    law = abs(1 - strength) * np.sqrt(tau) * mean_abs
    assert abs(found / law - 1) < 0.01
    print(f"Drift times {strength}, tau = {tau} bohr^2: "
          f"rejection {found:.6f}, sqrt law {law:.6f}")

# ---------- Markov chains started from a wrong distribution ----------
rng = np.random.default_rng(7)
tau, walkers, burn, steps = 0.5, 20000, 50, 500
adjusted = rng.random((1, walkers))
unadjusted = adjusted.copy()
refused = square_adj = square_un = 0.0
for step in range(burn + steps):
    noise = np.sqrt(tau) * rng.standard_normal((1, walkers))
    trial = adjusted + tau * gauss_v(adjusted) + noise
    log_q = log_ratio(gauss_u, gauss_v, adjusted, trial, tau)
    accept = np.log1p(-rng.random(walkers)) < log_q
    adjusted = np.where(accept, trial, adjusted)
    unadjusted = unadjusted + tau * gauss_v(unadjusted) + noise
    if step >= burn:
        refused += np.mean(~accept) / steps
        square_adj += np.mean(adjusted**2) / steps
        square_un += np.mean(unadjusted**2) / steps
target_var = 1 / (2 * a)
biased_var = target_var / (1 - a * tau / 2)
chain_law = 2 / np.pi * np.arctan((a * tau / 2)**1.5)
assert abs(square_adj - target_var) < 0.003
assert abs(square_un - biased_var) < 0.003
assert abs(refused - chain_law) < 0.003
print(f"Chain: tau = {tau} bohr^2, {walkers} walkers, {steps} steps")
print(f"  rejected fraction {refused:.4f}, arctan {chain_law:.4f}")
print(f"  <x^2> with rejection {square_adj:.4f} bohr^2, "
      f"target {target_var:.4f} bohr^2")
print(f"  <x^2> all accepted {square_un:.4f} bohr^2, "
      f"predicted {biased_var:.4f} bohr^2")

# ---------- quartic model ----------


def quartic_u(x):
    return -x[0]**2 / 2 - x[0]**4 / 4


def quartic_v(x):
    return -x - x**3


# Compact form of the log ratio at random pairs of points.
old, new = rng.normal(size=(2, 1, 200))
d, v_old, v_new = new - old, quartic_v(old), quartic_v(new)
compact = (2 * (quartic_u(new) - quartic_u(old))
           - (d * (v_old + v_new))[0] - 0.15 * (v_new**2 - v_old**2)[0])
direct = log_ratio(quartic_u, quartic_v, old, new, 0.3)
assert np.allclose(compact, direct, rtol=1e-9, atol=1e-9)

p_quartic = normalized(np.exp(2 * quartic_u(x1)))
xc, k = x1[0][:, None], xi1[0][None, :]
hessian, third = -1 - 3 * xc**2, -6 * xc
G = k * hessian * (-xc - xc**3) + k**3 * third / 6
C_quartic = 0.5 * p_quartic @ np.abs(G) @ pxi1
print(f"Quartic model: C = {C_quartic:.5f} bohr^-3")
print("  tau/bohr^2, rejection, C*tau^1.5, ratio")
quartic_rates = {}
for tau in (1e-1, 1e-2, 1e-3, 1e-4):
    found = rejection(quartic_u, quartic_v, x1, p_quartic, xi1, pxi1, tau)
    quartic_rates[tau] = found
    law = C_quartic * tau**1.5
    print(f"  {tau:.0e}  {found:.4e}  {law:.4e}  {found / law:.4f}")
assert abs(quartic_rates[1e-4] / (C_quartic * 1e-6) - 1) < 0.01
exponent = np.log10(quartic_rates[1e-3] / quartic_rates[1e-4])
assert abs(exponent - 1.5) < 0.03
print(f"  exponent between the two smallest tau = {exponent:.4f}")

# ---------- coupled two-dimensional model ----------


def plane_u(r):
    x, y = r
    return -(x * x + x * y + 2 * y * y) / 2 - x * x * y * y / 4


def plane_v(r):
    x, y = r
    return np.array([-x - y / 2 - x * y * y / 2,
                     -x / 2 - 2 * y - x * x * y / 2])


def plane_G(r, kick):
    (x, y), (k, l) = r, kick
    vx, vy = plane_v(r)
    hxx, hxy, hyy = -1 - y * y / 2, -(1 + 2 * x * y) / 2, -2 - x * x / 2
    return (k * (hxx * vx + hxy * vy) + l * (hxy * vx + hyy * vy)
            - k * l * (k * y + l * x) / 2)


# Exact expansion in h = sqrt(tau) at rational points.
h = sp.Symbol("h", positive=True)
for numbers in ((3, -2, 5, 4), (-1, 7, 2, -3), (4, 3, -5, 1)):
    q = [sp.Rational(n, 3) for n in numbers]
    r = np.array(q[:2], dtype=object)
    kick = np.array(q[2:], dtype=object)
    target = r + plane_v(r) * h**2 + kick * h
    series = sp.expand(log_ratio(plane_u, plane_v, r, target, h**2))
    for power in (-2, -1, 0, 1, 2):
        assert series.coeff(h, power) == 0
    assert sp.simplify(series.coeff(h, 3) + plane_G(r, kick)) == 0
print("2D expansion: orders tau^0.5 and tau vanish at 3 rational points")

axis = midpoints(4.0, 32)
r2 = np.array(np.meshgrid(axis, axis)).reshape(2, -1)
p2 = normalized(np.exp(2 * plane_u(r2)))
axis = midpoints(5.0, 40)
xi2 = np.array(np.meshgrid(axis, axis)).reshape(2, -1)
pxi2 = normalized(np.exp(-np.sum(xi2**2, axis=0) / 2))
C_plane = 0.5 * p2 @ np.abs(plane_G(r2[:, :, None], xi2[:, None, :])) @ pxi2
print(f"2D model: C = {C_plane:.3f} bohr^-3")
for tau in (1e-2, 1e-4):
    found = rejection(plane_u, plane_v, r2, p2, xi2, pxi2, tau)
    ratio = found / (C_plane * tau**1.5)
    print(f"  tau = {tau:.0e} bohr^2: rejection {found:.4e}, "
          f"ratio to law {ratio:.4f}")
assert abs(ratio - 1) < 0.015

# ---------- a node: psi proportional to x*exp(-x^2/2) ----------


def node_u(x):
    return np.log(np.abs(x[0])) - x[0]**2 / 2


def node_v(x):
    return 1 / x - x


scaled = []
node_taus = (1e-4, 1e-6)
print("Model with a node: tau/bohr^2, rejection, rejection/tau^1.5")
for tau in node_taus:
    # Logarithmic grid on x > 0 resolves the region near the node.
    xn = np.exp(np.linspace(np.log(1e-3 * np.sqrt(tau)), np.log(6.5), 1500))
    pn = normalized(xn**3 * np.exp(-xn**2))
    found = rejection(node_u, node_v, xn[None, :], pn, xi1, pxi1, tau)
    scaled.append(found / tau**1.5)
    print(f"  {tau:.0e}  {found:.4e}  {scaled[-1]:.4f}")
slope = (scaled[1] - scaled[0]) / np.log(node_taus[0] / node_taus[1])
mean_cubic = 2 / (3 * np.sqrt(2 * np.pi)) * (1 + 4 * np.exp(-1.5))
slope_law = mean_cubic / np.sqrt(np.pi)
assert abs(slope / slope_law - 1) < 0.02
print(f"  slope against ln(1/tau): {slope:.4f}, predicted {slope_law:.4f}")

print("no test failed")
```

It prints:

```
Gaussian model: a = 2.0 bohr^-2
One move: tau = 0.1 bohr^2, x = 0.5 bohr, xi = 1.0
  drift displacement = -0.1000 bohr
  proposed x' = 0.71623 bohr
  ln ratio A = -0.05260
  acceptance probability = 0.94876
Gaussian rejection: tau/bohr^2, quadrature, arctan, leading law
   0.01  0.000637  0.000637  0.000637
   0.10  0.020125  0.020125  0.020132
   0.50  0.216347  0.216347  0.225079
   1.00  0.500004  0.500000  0.636620
No drift, tau = 0.01 bohr^2: quadrature 0.06345, arctan 0.06345
Drift times 0.5, tau = 0.0001 bohr^2: rejection 0.003183, sqrt law 0.003183
Drift times 1.5, tau = 0.0001 bohr^2: rejection 0.003182, sqrt law 0.003183
Chain: tau = 0.5 bohr^2, 20000 walkers, 500 steps
  rejected fraction 0.2164, arctan 0.2163
  <x^2> with rejection 0.2499 bohr^2, target 0.2500 bohr^2
  <x^2> all accepted 0.5001 bohr^2, predicted 0.5000 bohr^2
Quartic model: C = 0.61236 bohr^-3
  tau/bohr^2, rejection, C*tau^1.5, ratio
  1e-01  1.8054e-02  1.9364e-02  0.9323
  1e-02  6.0801e-04  6.1236e-04  0.9929
  1e-03  1.9350e-05  1.9364e-05  0.9993
  1e-04  6.1231e-07  6.1236e-07  0.9999
  exponent between the two smallest tau = 1.4997
2D expansion: orders tau^0.5 and tau vanish at 3 rational points
2D model: C = 0.923 bohr^-3
  tau = 1e-02 bohr^2: rejection 9.2058e-04, ratio to law 0.9971
  tau = 1e-04 bohr^2: rejection 9.2320e-07, ratio to law 1.0000
Model with a node: tau/bohr^2, rejection, rejection/tau^1.5
  1e-04  3.0604e-06  3.0604
  1e-06  4.3679e-09  4.3679
  slope against ln(1/tau): 0.2839, predicted 0.2840
no test failed
```
